# Core Exchange Polarisation and the Contact Hyperfine Field of Spin Defects

**Q:** I am computing the contact hyperfine field of a spin defect. The core shells are closed, with one spin-up and one spin-down electron in every orbital, so they carry no spin. I freeze them, converge the valence spin density, and reconstruct the valence orbitals near the nucleus with their proper nodes. What could be missing?

**A:** The spin density of the core at the nucleus. A closed shell has zero total spin, but that fixes an integral:

$$
\int \left[|\phi_c^{\uparrow}(\mathbf r)|^2-|\phi_c^{\downarrow}(\mathbf r)|^2\right]d^3r=1-1=0 .
$$

The integrand need not vanish at each point. The contact field samples one point, the nucleus, where core s orbitals are very dense. Reconstruction restores the shape of your valence orbitals, but cannot create a difference between two core orbitals that you have set equal.

**Q:** Before we argue about size, fix the conventions. What do you call the contact field, and what does its sign mean?

**A:** Take the state with spin projection $M=S$, and let $m(0)$ be the majority-spin density minus the minority-spin density at a point nucleus. Each electron has a moment of magnitude $g\mu_B/2$ along the quantisation axis, so the moment density there is $g\mu_Bm(0)/2$. The non-relativistic contact field is two thirds of $\mu_0$ times this:

$$
B=\frac{2}{3}\mu_0\,\frac{g\mu_B}{2}\,m(0).
$$

I count $B$ as positive along the total electron moment. With $m$ in bohr$^{-3}$, the constants give 52.49 T per unit of $m$.

For the coupling constant, recall that the electron moment is opposite to the electron spin. If the spin points along $+z$, the field is $B_z=-B$, and the nuclear energy is

$$
-g_n\mu_N I_zB_z=g_n\mu_NB\,I_z .
$$

The spin Hamiltonian $hA\,\mathbf S\cdot\mathbf I$ has the diagonal value $hAS I_z$ in this state. Equating the two gives

$$
A=\frac{g_n\mu_NB}{hS}.
$$

For positive $g_n$, $A$ and $B$ have the same sign.

**Q:** Fine. But what acts on the core? The electrostatic potential of the unpaired electrons is the same for both core spins.

**A:** The Hartree part is. Exchange is not. I use unrestricted Hartree–Fock (UHF), where this can be seen directly. Let $P_\uparrow$ and $P_\downarrow$ be the density matrices of the two spins, with $P=P_\uparrow+P_\downarrow$ and $P_s=P_\uparrow-P_\downarrow$. The Fock operators are

$$
F_\sigma=h_1+J[P]-K[P_\sigma],
$$

where $h_1$ holds the kinetic energy and nuclear attraction, $J$ is the Hartree operator and $K$ the exchange operator. Since $P_{\uparrow,\downarrow}=(P\pm P_s)/2$ and $K$ is linear in its density matrix,

$$
F_{\uparrow,\downarrow}=F_0\mp\tfrac12K[P_s],\qquad
F_0=h_1+J[P]-\tfrac12K[P].
$$

A majority-spin core electron feels $-K/2$ and a minority-spin one $+K/2$. The core is spinless, yet its two electrons live in different potentials.

**Q:** That perturbation must be tiny compared with a core binding energy. Show me what it does at the nucleus.

**A:** Take an s shell $c$ that is occupied for both spins. Let $\phi_a$ and $e_a$ be the real eigenfunctions and energies of $F_0$, and write $K$ for $K[P_s]$. First-order perturbation theory for the majority spin gives

$$
\delta\phi_c^\uparrow
=\sum_{a\ne c}\phi_a\frac{\langle a|-\frac12K|c\rangle}{e_c-e_a}
=\frac12\sum_{a\ne c}\phi_a\frac{\langle a|K|c\rangle}{e_a-e_c}.
$$

The minus sign of exchange has been absorbed by reversing the denominator. The minority orbital changes by the opposite amount. The density changes at the nucleus are therefore $\pm2\phi_c(0)\delta\phi_c^\uparrow(0)$, and their difference is

$$
m_c(0)=4\phi_c(0)\delta\phi_c^\uparrow(0)
=2\sum_{a\ne c}
\frac{\phi_c(0)\phi_a(0)\langle a|K|c\rangle}{e_a-e_c}.
$$

In an atom with a spherical spin density, such as a half-filled d shell, $K$ conserves angular momentum, so $a$ also runs over s orbitals.

There is no second-order error here. With $F_0$ held fixed, reversing the sign of $K$ exchanges the two spin potentials and reverses $m_c(0)$. The spin density is odd in $K$, and the next term is cubic. The expansion still requires $K$ to be small beside the relevant energy separations.

**Q:** Then give me a case in which my valence density should be at its best: a d-shell defect, with the outer s and p shells included in the valence.

**A:** Take the free Mn$^{2+}$ ion, $3d^5$ with $S=5/2$. It is a reference for Mn$^{2+}$ centres in wide-gap hosts such as ZnS or MgO, though it contains no host. I solved UHF in a large uncontracted Gaussian basis. For the frozen-core result I took 1s, 2s and 2p from the spin-averaged operator $F_0$, made them equal for both spins, and let 3s, 3p and 3d relax self-consistently while remaining orthogonal to them.

A d orbital vanishes at the nucleus, so the bare 3d shell contributes nothing. The rest is

$$
B_{\rm frozen}=-4.25\ {\rm T},\qquad B_{\rm full}=-79.56\ {\rm T}.
$$

The part you lose is

$$
B_{\rm core}=B_{\rm full}-B_{\rm frozen}
=-79.56-(-4.25)=-75.31\ {\rm T}.
$$

It includes the valence response to the release of the core. With a rounded nuclear factor $g_n=1.38$ for $^{55}$Mn, the couplings are $-17.9$ MHz with the frozen core and $-335$ MHz in full. Your valence calculation recovers about 5% of the UHF field. The digits belong to this basis, which has no cusp at the nucleus: at the basis-set limit the frozen, core and full fields are about $-3.95$, $-75.96$ and $-79.91$ T, shifts of 0.3 to 0.7 T that leave the 5% unchanged.

**Q:** Minus 75 tesla from shells bound that tightly? They must be severely distorted.

**A:** They are barely distorted. I diagonalised the converged spin-up and spin-down Fock operators separately and compared their s orbitals. The 2s density at the nucleus is 433.25 bohr$^{-3}$ per spin, and the majority value is lower than the minority value by 0.6414% of that mean. Thus

$$
m_{2s}(0)=-0.006414\times433.25=-2.779\ {\rm bohr}^{-3},
$$

$$
B_{2s}=52.49\times(-2.779)=-145.9\ {\rm T}.
$$

The 1s density is larger still, 4764 bohr$^{-3}$ per spin, but its polarisation is about $-0.0013$%, and it gives $-3.37$ T. The first-order formula, fed with the self-consistent $K$, reproduces both fields to the digits quoted within this basis. At the basis-set limit the densities at the nucleus are 0.4% higher, the 2s field is about $-146.6$ T, and the small 1s field moves by 10%, to about $-3.7$ T.

The energy gives little warning. Releasing the frozen core lowers the UHF energy by 11.6 meV. The fully relaxed state is a stationary point of the energy, so the nearby frozen state lies above it only by an amount quadratic in the small orbital changes between the two. The contact density is linear in them and is multiplied by large amplitudes at the nucleus.

**Q:** You have $-146$ T from 2s, but a total near $-80$ T. Something cancels it.

**A:** The 3s shell gives $+69.68$ T. The sum is

$$
-3.37-145.86+69.68=-79.55\ {\rm T},
$$

which is the total up to rounding.

**Q:** Then I have been treated unfairly. My valence contains 3s, so it should have returned about $+70$ T. Why did it return $-4$ T?

**A:** Because that $+70$ T comes from mixing with the core, not from the valence space alone. Write one term of the perturbation sum as

$$
R_{ca}=2\,\frac{\phi_c(0)\phi_a(0)\langle a|K|c\rangle}{e_a-e_c}.
$$

If $a$ is also doubly occupied, its own sum contains

$$
R_{ac}=2\,\frac{\phi_a(0)\phi_c(0)\langle c|K|a\rangle}{e_c-e_a}=-R_{ca},
$$

since $K$ is symmetric for real orbitals and the denominator changes sign. The two terms cancel in the total. Physically, mixing two occupied orbitals of the same spin leaves the density of that spin unchanged. It merely moves contributions between labels.

For Mn$^{2+}$, the first-order sums are these:

- 3s mixing with 1s and 2s: $+74.95$ T for 3s, and $-74.95$ T for the two core shells together;
- 3s mixing with empty orbitals: $-5.29$ T;
- 1s and 2s mixing with empty orbitals: $-74.28$ T.

The 3s label thus carries $74.95-5.29=+69.66$ T, while the total is $-74.28-5.29=-79.57$ T. In your calculation 3s must stay orthogonal to a fixed core, so the $+74.95$ T is forbidden. What remains is close to $-5.29$ T. It is not equal to $-4.25$ T because the frozen calculation converges to its own spin density, whereas the first-order sums use that of the full calculation.

**Q:** So I could keep my frozen valence result and add the 1s and 2s contributions from an all-electron atom.

**A:** That would count the core with its mixing into 3s, but omit the compensating change of 3s. Here it would give

$$
-4.25+(-3.37-145.86)=-153.48\ {\rm T},
$$

which is 1.93 times the full UHF value. A core correction must match the constraint under which the valence was solved. With an orthogonal frozen valence, mixing of the core with doubly occupied valence orbitals has to be excluded from the correction, or both members of each pair kept. The safer course is to relax all electrons.

**Q:** Is it really exchange with the 3d electrons? Once the shells polarise, they also act on one another.

**A:** Both occur, and they can be separated at first order. Keep $F_0$ fixed, but build $K$ from the five 3d orbitals alone. The total is then $-77.57$ T. With the full spin density matrix it is $-79.57$ T. In this ion the 3d shell is therefore the source of about 97% of the first-order field, and the polarisation of the other shells adds the remaining $-2.00$ T.

**Q:** Exchange lowers the energy of the majority electrons. I would expect it to pull them in and increase their density at the nucleus. Why is the field negative?

**A:** It lowers their energy most effectively where they can overlap with the open shell, and that shell may lie outside them. In Mn$^{2+}$ the mean square radius of the majority 2s orbital exceeds that of the minority one by 0.83% of their mean. The majority orbital has moved outwards and left a minority excess at the nucleus. Much of that shift is mixing with 3s, which cancels in the total, so the radius illustrates the mechanism but does not measure the total field.

The sign can be followed further for a hydrogenic 1s core. Define

$$
G(\mathbf r)=\sum_{a\ne c}\frac{\phi_a(0)\phi_a(\mathbf r)}{e_a-e_c},
\qquad
m_c(0)=2\phi_c(0)\int G(\mathbf r)(K\phi_c)(\mathbf r)\,d^3r .
$$

The second expression is the earlier sum with the matrix element written as an integral. Thus $G$ tells us how a source at $\mathbf r$ affects the nucleus. By completeness it obeys

$$
(F_0-e_c)G=\delta(\mathbf r)-\phi_c(0)\phi_c(\mathbf r).
$$

Replace $F_0$ by the hydrogenic Hamiltonian of nuclear charge $Z$, set $x=Zr$ in atomic units, and try $G=(Z/\pi)e^{-x}u(x)$. Away from the origin, after division by $(Z^3/\pi)e^{-x}$, the equation becomes

$$
-\tfrac12u''+\left(1-\frac1x\right)u'=-1 .
$$

A solution is

$$
u=\frac1{2x}-\ln(2x)-x+C,\qquad
u'=-\frac1{2x^2}-\frac1x-1 .
$$

To verify it, use $u''=x^{-3}+x^{-2}$. Then $-\frac12u''=-\frac1{2x^3}-\frac1{2x^2}$, while $(1-\frac1x)u'=\frac1{2x^3}+\frac1{2x^2}-1$. Their sum is $-1$. Near the origin $G\to1/(2\pi r)$, which supplies the delta function. The other homogeneous solution is excluded by this singularity and by decay at infinity.

Orthogonality of $G$ to 1s fixes $C$ through $\int_0^\infty x^2e^{-2x}u\,dx=0$. The four integrals give

$$
\frac18-\frac14\left(\frac32-\gamma_E\right)-\frac38+\frac C4=0,
\qquad C=\frac52-\gamma_E\simeq1.923,
$$

where $\gamma_E\simeq0.577$ is Euler's constant. Since $u'<0$, there is one sign change, at $x\simeq1.33$. A positive source inside $r\simeq1.33/Z$ raises the majority density at the nucleus; one outside lowers it.

**Q:** And what is the source for a p-type dangling bond?

**A:** For an open orbital $\phi_o$,

$$
(K\phi_c)(\mathbf r)=\phi_o(\mathbf r)\int
\frac{\phi_o(\mathbf r')\phi_c(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r'.
$$

If $\phi_o$ is a nodeless 2p orbital and $\phi_c$ a positive 1s orbital, the integral has the same angular sign as $\phi_o$, so the product is nowhere negative. Near the nucleus both factors are proportional to $r$, and the volume element adds $r^2$. The weight of the inner region therefore starts as $r^4$, which favours the outer, negative part of $G$.

Now take an open 2s orbital, positive at the nucleus and orthogonal to 1s. The product $\phi_o\phi_c$ acts as a charge density that is positive inside the node, negative outside and zero in total. The charge enclosed by any sphere is therefore positive, and the potential falls steadily to zero from a positive value. The integral is thus positive everywhere, and the source has the sign of $\phi_o$: positive inside the node and negative outside. Combined with the sign change of $G$, this favours a positive core term. These are arguments for one hydrogenic core shell, not bounds. The sign in a given system must be computed.

**Q:** Do real open shells of the two kinds behave that way?

**A:** In UHF, these do. Lithium has a 2s open shell. With 1s frozen the field is 8.63 T, and the full value is 11.73 T, so the missing term is $+3.10$ T. Here the core reinforces the valence. At the basis-set limit these fields are about 0.5% larger: 8.68, 11.79 and $+3.12$ T.

For the p case, take a planar methyl radical with a C–H length of 0.109 nm. Its open orbital has a node in the molecular plane and vanishes at carbon. The frozen carbon 1s calculation nevertheless gives $+13.07$ T, because exchange polarises the paired valence orbitals, which do have carbon 2s character. Releasing 1s gives

$$
13.07-5.10=7.97\ {\rm T}.
$$

The core term opposes the valence term, and the frozen result is too large by 64% of the full UHF value. For $^{13}$C, with a rounded $g_n=1.40$, the coupling falls from 279 to 170 MHz.

**Q:** A dangling bond at a vacancy is a hybrid, not a pure p orbital.

**A:** Keep the bond length fixed and bend the radical to tetrahedral angles. It is then a minimal model of a carbon dangling bond, as at a vacancy in diamond, with hydrogens in place of the lattice. The open orbital of $F_0$ now contributes 9.80 T directly. The frozen result is 22.77 T, the core term $-3.16$ T and the full result 19.61 T. The couplings are 486 and 419 MHz. A larger basis raises the frozen and full fields of both geometries by about 0.1 T, or 2 MHz, and changes the core terms by only 0.01 T.

The correction has shrunk from 39% to 14% of the frozen value. One likely cause is that the s part of the hybrid adds a positive core response of the lithium kind; the smaller p part and a changed response of the paired valence orbitals may matter as well. The calculation shows the smaller correction, but does not separate its causes. It does show that one scaling factor will not serve even for one element in two geometries.

**Q:** All this is Hartree–Fock. Might correlation remove the effect?

**A:** It changes the numbers. I repeated two cases with the hybrid functional PBE0, whose semilocal exchange and correlation potentials also depend on spin. This measures sensitivity to the method; neither result is an exact reference.

For tetrahedral methyl, PBE0 gives $19.40-3.37=16.03$ T. For Mn$^{2+}$ it gives

$$
4.98-66.96=-61.98\ {\rm T}.
$$

At the basis-set limit this becomes about $5.27-67.76=-62.49$ T. The Mn core term is 11% smaller in magnitude than in UHF, but still dominates. Your frozen valence field has changed sign, from $-4.25$ to $+4.98$ T. So with PBE0 the valence-only calculation predicts the wrong sign of the total, while with UHF it predicts the right sign and about one twentieth of the size.

**Q:** How do these numbers sit beside an actual Mn$^{2+}$ centre?

**A:** The measured $^{55}$Mn coupling in hosts such as ZnS and MgO is negative and roughly 200 MHz in magnitude; take that as a rough size. UHF for the free ion gives $-335$ MHz. Scaling by the field, PBE0 gives $-335\times61.98/79.56=-261$ MHz. Both are larger in magnitude than the rough value, and the free ion should not be expected to match it. One assumption that a crystal can break is that no spin enters Mn 4s. Using the 4s orbital of $F_0$, a majority-spin 4s population of 0.01 adds $+1.88$ T directly, or about $+8$ MHz. This is a low estimate: the 4s orbital of the majority-spin operator gives about 2.1 T, and filling 4s in Mn$^+$ with all shells relaxed gives about 2.5 T per 0.01 electron, or $+11$ MHz. The actual population must come from a calculation of the host. Relativity also matters: for a hydrogenic 1s state with $Z=25$, the Dirac hyperfine integral is 1.052 times its non-relativistic limit. Applied uniformly, that is about 4 T out of 80 T. The factor is somewhat larger for 2s, which matters most here, so this gives only the order of magnitude. Lattice relaxation, vibrations and spin–orbit terms are not included.

**Q:** Then when may I still use the frozen-core field?

**A:** When you have shown, for that nucleus and a similar bonding geometry, that the core term is below the accuracy you need. A large direct s density makes this more likely, but lithium warns against assuming it: there the missing term is 26% of the full field. For an open d shell, or a p orbital with its node at the nucleus, begin by letting the core polarise. Use basis functions or a radial grid that can resolve the s orbitals close to the nucleus, and keep any separate core correction consistent with the orthogonality of the valence.

**Q:** So my mistake was to read “closed shell” as “no spin density”.

**A:** Yes. The core has no net spin, but it can have more of one spin at the nucleus and more of the other farther out. The contact field sees the first and not the second.
